\section*{Levitation at the sheath edge: largest radius and vertical resonance}

A negatively charged grain above a horizontal cathode can rest where the upward electric force equals its weight. Let the sheath have thickness $s$, voltage $U$ and a field magnitude that rises linearly from zero at the sheath edge to $E_0=2U/s$ at the cathode. A grain of outer radius $a$, mean density $\bar\rho$ and surface potential $-\varphi$ is levitated if $a<a_{\mathrm m}$, where
\begin{equation}
a_{\mathrm m}^2=\frac{3\varepsilon_0\varphi E_0}{\bar\rho g}=\frac{6\varepsilon_0\varphi U}{\bar\rho g s}.
\label{eq:am}
\end{equation}
It rests at a depth $d$ below the sheath edge and, at constant charge, oscillates vertically with the angular frequency $\omega_0$:
\begin{equation}
d=s\left(\frac{a}{a_{\mathrm m}}\right)^2,\qquad
\omega_0^2=\frac{qK}{m}=\frac{g}{d}=\frac{g}{s}\left(\frac{a_{\mathrm m}}{a}\right)^2,\qquad K=\frac{2U}{s^2}.
\label{eq:main}
\end{equation}
Here $q$ is the magnitude of the grain charge, $m$ the grain mass and $K$ the magnitude of the field gradient.

\subsection*{Conventions and premises}

The height $z$ is measured upward from the cathode at $z=0$; the sheath edge is at $z=s$. The grain charge is $Q=-q$ with $q>0$. The potential $-\varphi$ of the grain surface is counted from the sheath potential that would exist at the grain's position without the grain, and $\varphi>0$ is the same at all heights unless a variation is stated.

The grain is small against $s$ and against the screening length. In the force balance it is a point charge. The forces counted are the electric force $QE_z$, the weight and, from Problem 5 on, gas drag and a weak periodic drive. Ion drag, thermophoresis, polarisation forces and the image force of the cathode are left out. The sheath is stationary and is not altered by the grain.

\subsection*{Problem 1: charge and mass of a hollow sphere}

A hollow sphere has outer radius $a$, wall thickness $wa$ with $0<w\le1$, and wall density $\rho_{\mathrm w}$. Its charge is spread uniformly over the outer surface. The mass of the gas inside is left out. Show that
\begin{equation}
q=4\pi\varepsilon_0a\varphi,\qquad
\bar\rho=\rho_{\mathrm w}\left[1-(1-w)^3\right],\qquad
\frac{q}{m}=\frac{3\varepsilon_0\varphi}{\bar\rho a^2}.
\label{eq:qm}
\end{equation}

\textbf{Solution.} By Gauss's law the charge produces a field of magnitude $q/(4\pi\varepsilon_0r^2)$ outside the sphere. Since screening is left out, the magnitude of the surface potential is
\begin{equation}
\varphi=\int_a^\infty\frac{q}{4\pi\varepsilon_0r^2}\,dr=\frac{q}{4\pi\varepsilon_0a},
\end{equation}
which gives the charge. The wall thickness does not enter, because the integral runs outside the sphere.

The wall fills the shell from $(1-w)a$ to $a$, so
\begin{equation}
m=\int_{(1-w)a}^{a}4\pi r^2\rho_{\mathrm w}\,dr
=\frac{4\pi}{3}a^3\rho_{\mathrm w}\left[1-(1-w)^3\right].
\end{equation}
Division by the outer volume $4\pi a^3/3$ gives $\bar\rho$. The quotient of charge and mass is the last relation in \eqref{eq:qm}. At fixed $\varphi$ and $a$, hollowing the sphere lowers its mass and leaves its charge unchanged.

\subsection*{Problem 2: the linear-field sheath}

The sheath contains a uniform positive space charge of density $\rho_+$. The field vanishes at $z=s$, and the cathode lies at the potential $-U$ relative to the sheath edge. Show that the field points downward and has the magnitude
\begin{equation}
E(z)=K(s-z),\qquad K=\frac{2U}{s^2},\qquad E(0)=E_0=\frac{2U}{s}.
\label{eq:field}
\end{equation}

\textbf{Solution.} Gauss's law in one dimension reads $dE_z/dz=\rho_+/\varepsilon_0$. With $E_z(s)=0$ it integrates to
\begin{equation}
E_z(z)=-\frac{\rho_+}{\varepsilon_0}(s-z).
\end{equation}
The component is negative for $z<s$, so the field points to the cathode, and its magnitude is $K(s-z)$ with $K=\rho_+/\varepsilon_0$. The voltage fixes $K$:
\begin{equation}
U=\int_0^sK(s-z)\,dz=\frac{Ks^2}{2}.
\end{equation}
Hence $K=2U/s^2$, and setting $z=0$ gives $E_0=2U/s$. This is twice the mean field $U/s$.

\subsection*{Problem 3: resting height and largest radius}

Find the height at which the grain of Problem 1 rests in the sheath of Problem 2, and prove the bound \eqref{eq:am}.

\textbf{Solution.} The charge is negative and the field points downward, so the electric force points upward and has the magnitude $qE(z)$. The net upward force is
\begin{equation}
F(z)=qK(s-z)-mg.
\label{eq:force}
\end{equation}
It vanishes at the depth $d=s-z_0$ given by
\begin{equation}
d=\frac{mg}{qK}=\frac{\bar\rho g a^2}{3\varepsilon_0\varphi K},
\label{eq:depth}
\end{equation}
where \eqref{eq:qm} has been used. The resting point lies above the cathode if $d<s$, that is, if
\begin{equation}
a^2<\frac{3\varepsilon_0\varphi Ks}{\bar\rho g}=\frac{3\varepsilon_0\varphi E_0}{\bar\rho g}=a_{\mathrm m}^2.
\end{equation}
Division of \eqref{eq:depth} by $s$ then gives $d/s=(a/a_{\mathrm m})^2$. Larger grains of the same mean density therefore rest deeper in the sheath.

If $a>a_{\mathrm m}$, then $mg>qE_0$. Since $E(z)\le E_0$ in the sheath, $F$ is negative at every height there, and a grain released from rest moves down to the cathode.

The same argument covers other profiles. If $\varphi$ and $E$ both depend on $z$, balance requires $a^2=3\varepsilon_0\varphi(z)E(z)/(\bar\rho g)$ at some height, so $a^2$ cannot exceed the value of this expression at the maximum of the product $\varphi E$.

\subsection*{Problem 4: stability and natural frequency}

Let the charge magnitude $q(z)$ follow the height without delay. Show that small oscillations about the resting height $z_0$ obey
\begin{equation}
\omega_0^2=-\frac1m\left.\frac{d(qE)}{dz}\right|_{z_0}
=g\left(\frac1d-\kappa\right),\qquad
\kappa=\left.\frac1q\frac{dq}{dz}\right|_{z_0},
\label{eq:omega}
\end{equation}
provided that $\kappa<1/d$. Deduce the frequency at constant charge.

\textbf{Solution.} Put $z=z_0+\eta$. The weight is constant and the net force vanishes at $z_0$, so to first order in $\eta$
\begin{equation}
m\ddot\eta=\left.\frac{d(qE)}{dz}\right|_{z_0}\eta.
\end{equation}
The motion is a harmonic oscillation if the derivative is negative, which gives the first form of \eqref{eq:omega}. With $dE/dz=-K$ the product rule yields
\begin{equation}
-\frac1m\frac{d(qE)}{dz}=\frac{qE}{m}\left(\frac KE-\kappa\right).
\end{equation}
At rest $qE/m=g$ and $E=Kd$, which gives the second form. A charge magnitude that grows upward, $\kappa>0$, lowers the frequency; at $\kappa>1/d$ the resting point is unstable.

For constant charge $\kappa=0$, and
\begin{equation}
\omega_0^2=\frac{qK}{m}=\frac gd=\frac{6\varepsilon_0\varphi U}{\bar\rho a^2s^2}.
\label{eq:const}
\end{equation}
This is the frequency of small swings of a simple pendulum of length $d$. The last form does not contain $g$: gravity sets the resting height, while the uniform gradient sets the stiffness. Because \eqref{eq:force} is linear in $z$, the constant-charge result holds for any amplitude that keeps the grain inside the sheath.

Inserting $d=s(a/a_{\mathrm m})^2$ gives the last form of $\omega_0^2$ in \eqref{eq:main}. Since $a<a_{\mathrm m}$, every grain levitated at constant charge has $\omega_0>\sqrt{g/s}$.

\subsection*{Problem 5: gas drag and the driven resonance}

The gas is at rest, has pressure $p$ and temperature $T$, and consists of species with mole fractions $x_i$ and molecular masses $m_i$. Its mean free path is large against $a$, the grain moves slowly against the molecules, and molecules reflect specularly from it. Show that the drag force is $-m\nu\dot\eta$ with
\begin{equation}
\nu=\frac{p}{\bar\rho a}\sum_ix_i\sqrt{\frac{8m_i}{\pi k_{\mathrm B}T}}.
\label{eq:nu}
\end{equation}
Then find the angular frequency $\Omega_{\mathrm r}$ at which a weak force $mf\cos\Omega t$ of fixed amplitude drives the constant-charge oscillation most strongly.

\textbf{Solution.} In its rest frame a specularly reflecting sphere scatters a uniform beam isotropically. A molecule with relative velocity $\mathbf w=\mathbf c-\mathbf u$ therefore transfers the momentum $m_i\mathbf w$ on average, where $\mathbf c$ is its velocity and $\mathbf u$ that of the grain. With number density $N_i$ the force is $\pi a^2N_im_i\langle|\mathbf w|\mathbf w\rangle$. To first order in $u$, and with $\mathbf u$ along $z$,
\begin{equation}
\langle|\mathbf w|w_z\rangle=-u\left\langle c+\frac{c_z^2}{c}\right\rangle=-\frac43\bar c_iu,
\qquad \bar c_i=\sqrt{\frac{8k_{\mathrm B}T}{\pi m_i}},
\end{equation}
because the Maxwell distribution is isotropic and $c_z^2/c^2$ averages to $1/3$. This is Epstein's drag law for specular reflection. Summing over species with $N_i=x_ip/(k_{\mathrm B}T)$ and dividing by $m=4\pi a^3\bar\rho/3$ gives \eqref{eq:nu}.

The driven oscillation obeys $\ddot\eta+\nu\dot\eta+\omega_0^2\eta=f\cos\Omega t$. Its steady solution is
\begin{equation}
\eta=\frac{f\left[(\omega_0^2-\Omega^2)\cos\Omega t+\nu\Omega\sin\Omega t\right]}{D},
\qquad D=(\omega_0^2-\Omega^2)^2+\nu^2\Omega^2,
\end{equation}
with amplitude $f/\sqrt D$. As a function of $\Omega^2$, $D$ is a parabola that opens upward, with its minimum at
\begin{equation}
\Omega_{\mathrm r}^2=\omega_0^2-\frac{\nu^2}{2}\qquad(\nu^2<2\omega_0^2).
\label{eq:peak}
\end{equation}
There $D=\nu^2(\omega_0^2-\nu^2/4)$. The static displacement is $f/\omega_0^2$, so the peak amplitude exceeds it by the factor
\begin{equation}
G=\frac{\omega_0^2}{\nu\sqrt{\omega_0^2-\nu^2/4}}.
\label{eq:gain}
\end{equation}

\subsection*{Problem 6: hollow glass microspheres above a wafer in an air discharge}

A wafer lies on the horizontal cathode of a dc discharge in air, and its upper surface takes the place of the cathode surface. Hollow glass microspheres serve as model contaminants. The assumed sheath parameters are $U={}$300 V and $s={}$5 mm. The assumed grain parameters are $\varphi={}$3 V, $\rho_{\mathrm w}={}$2500 kg\,m$^{-3}$ and $w={}$0.05. The gas is given as nitrogen and oxygen with mole fractions 0.79 and 0.21 and molecular masses 28.0 and 32.0 amu, at 20 Pa and 300 K; $g={}$9.81 m\,s$^{-2}$. Find the largest levitated radius. For outer radii of 25, 35 and 45 $\mu$m find the depth and the resonance at constant charge. For the middle radius also find the lowest sheath voltage that holds the grain at fixed $s$ and $\varphi$, and the effect of a charge gradient.

\textbf{Solution.} Equation \eqref{eq:qm} gives a mean density of 357 kg\,m$^{-3}$. The field at the wafer is $E_0={}$120 V\,mm$^{-1}$, and its gradient is $K={}$24.0 V\,mm$^{-2}$. Equation \eqref{eq:am} then gives
\begin{equation}
a_{\mathrm m}=\text{52.3 }\mu\text{m}.
\end{equation}
For solid spheres of the same glass, $w=1$ and the bound is 19.7 $\mu$m. All three radii lie between the two bounds: the hollow spheres are levitated, while solid spheres of the same outer radii and surface potential would fall to the wafer.

Equations \eqref{eq:main}, \eqref{eq:nu} and \eqref{eq:peak} give the following values, with $f_0=\omega_0/2\pi$ and $f_{\mathrm r}=\Omega_{\mathrm r}/2\pi$.

\begin{center}
\begin{tabular}{ccccc}
$a$ ($\mu$m) & $d$ (mm) & $f_0$ (Hz) & $\nu$ (s$^{-1}$) & $f_{\mathrm r}$ (Hz)\\
\hline
25 & 1.14 & 14.74 & 12.2 & 14.68\\
35 & 2.24 & 10.53 & 8.69 & 10.49\\
45 & 3.70 & 8.191 & 6.76 & 8.156
\end{tabular}
\end{center}

The lower limit $\sqrt{g/s}/2\pi$ of the natural frequency is 7.05 Hz. For the middle radius the charge is 7.29 × 10⁴ elementary charges, and by \eqref{eq:gain} the resonance multiplies the static displacement by 7.63.

At fixed $s$ and $\varphi$, \eqref{eq:am} makes $a_{\mathrm m}^2$ proportional to $U$. The resting point reaches the wafer when the voltage has fallen to
\begin{equation}
U_{\min}=U\left(\frac{a}{a_{\mathrm m}}\right)^2.
\end{equation}
For the middle radius this is 134 V. If the sheath voltage is lowered slowly below this value, the grain settles on the wafer.

Now let the middle grain keep its charge at the resting height, but let the charge magnitude grow upward with the assumed relative gradient $\kappa={}$0.1 mm$^{-1}$. The depth is unchanged, and \eqref{eq:omega} lowers the natural frequency from 10.5 to 9.28 Hz.